Double diffraction above a mirror: the assumption of angle-independent reflectivity

1. Conventions and premises

- Time factor exp(−iωt); propagation over a distance s multiplies a wave by exp(i kz s), with kz > 0 for both travel directions.
- Normal incidence, electric field along the grating lines. Vacuum wavenumber k = 2π/λ, pitch P, G = 2π/P.
- Order 0: kz0 = k. Order 1: kz1 = √(k² − G²). Difference: q = kz1 − kz0 < 0.
- Thin grating: it multiplies the field by t(x) on each pass, with order amplitudes t₀, t₁, and reflects nothing.
- Weak grating: terms of second order in t₁/t₀ are dropped.
- The mirror top lies a distance D below the grating plane. Amplitudes r₀, r₁ are taken at the grating plane after the second pass.

2. Where the assumption enters

Let R₀ and R₁ be the mirror's amplitude reflectivities for the two orders. Two paths lead to reflected order 1:

(a) diffract, then reflect: t₁ · R₁ exp(2i kz1 D) · t₀
(b) reflect, then diffract: t₀ · R₀ exp(2i kz0 D) · t₁

Reflected order 0 is r₀ = t₀² R₀ exp(2i kz0 D). Division gives

r₁/r₀ = (t₁/t₀) [1 + ρ exp(2iqD)], ρ = R₁/R₀.   (1)

The assumption enters here: angle-independent reflectivity means ρ = 1. Then

r₁/r₀ = 2 (t₁/t₀) cos(qD) exp(iqD).   (2)

Path (a) meets the mirror at the diffracted angle, path (b) at the incident angle. Any difference between R₁ and R₀ therefore changes the interference of the two paths.

3. First correction

Expand ln R about kz0 to first order in q:

ln ρ ≈ 2iqL, L = (1/2i) d ln R/dkz at kz0.   (3)

Insert this in (1):

r₁/r₀ ≈ 2 (t₁/t₀) cos[q(D + L)] exp[iq(D + L)].   (4)

The form of (2) survives, with D replaced by D + L. Write R = |R| exp(iφ):

- Re L = ½ dφ/dkz is an added depth.
- Im L = −½ d ln|R|/dkz unbalances the strengths of the two paths.

4. L for a multilayer

Model: a half-space of period Λ, K = 2π/Λ, with z pointing into the mirror and z = 0 at the middle of a Mo layer. Keep the mean permittivity and its first harmonic:

ε(z) = ε̄ + 2ε₁ cos(Kz), ε₁ = (ε_Mo − ε_Si) sin(πf)/π,

where f is the Mo fraction of the period. The entrance surface is taken as free of reflection by the step from vacuum to ε̄.

Set the field to A exp(iKz/2) + B exp(−iKz/2). Drop A″ and B″ and keep the two resonant exponentials:

A′ = iδA + iκB, B′ = −iδB − iκA,
δ = [k²(ε̄ − 1) + kz² − K²/4]/K, κ = k²ε₁/K.

The solution that decays as exp(−γz) has

γ = √(κ² − δ²), Re γ > 0, R = B/A = (−δ + iγ)/κ.

Differentiate, using dγ/dδ = −δ/γ:

d ln R/dδ = i/γ.

With dδ/dkz = 2kz/K, equation (3) becomes

L = kz0/(K γ₀),   (5)

where γ₀ is γ for order 0. For real γ₀ and fixed kz0/K, the slower the field decays in the stack, the larger the added depth.

5. Size for a shallow Mo grating on a Mo/Si mirror

Given: λ = 13.5 nm, P = 120 nm, grating height 4 nm, lines half a pitch wide. The grating is compressed to its mid-height, so D = 2.0 nm.

Assumed optical constants of the model: n = 0.92 + 0.006i for Mo and 1.0 + 0.002i for Si. Assumed Mo fraction: f = 0.4. The results below belong to this model.

The period is tuned to order 0 by K²/4 = k² Re ε̄, which gives Λ = 6.97 nm.

Grating strength: with τ = exp[ik(n_Mo − 1)h] for a line of height h,

t₀ = (1 + τ)/2, t₁ = (τ − 1)/π, |t₁/t₀| = 0.0476.

Mirror:

- |R₀|² = 74.7 %
- Re γ₀ = 11.3 per µm
- Re L = 45.6 nm
- Im L = 2.05 nm

As a check on the two-wave reduction, the transfer matrix of one Mo/Si period with sharp interfaces gives a complex decay rate that differs from γ₀ by 0.47 % of |γ₀|.

The added depth Re L is 22.8 times D. In this model the "correction" is more than ten times the distance it corrects.

Define the double-pass factor F = (r₁/r₀)/(t₁/t₀). Its values are:

Mirror treatment | |F| | arg F
ρ = 1, equation (2) | 2.000 | −0.339°
first correction, equation (4) | 1.992 | −8.11°
full ρ of the two-wave model, equation (1) | 1.987 | −8.18°

The first correction moves the phase by −7.77°. What it leaves uncorrected in complex F is 2.2 % of the change it makes.

6. Consequence for focus

To first order in q, F ≈ 2 exp[iq(D + L)], so

arg F ≈ q(D + Re L).

Continue the outgoing orders in vacuum to a height z above the grating plane. Their relative phase gains qz. The double-pass phase vanishes at

z = −(D + Re L).

This plane lies Re L below the mirror top. Focusing on it removes the double-pass phase to first order in q and leaves the phase of t₁/t₀. To first order in q the required shift does not depend on pitch, so for given D and a given mirror one focus setting serves order 1 of weak gratings of every pitch for which the expansion holds.

Equation (2) would put the plane at the mirror top, a focus error of Re L = 45.6 nm in the model. With D = 0 it would predict no double-pass phase at all, while (4) still gives q Re L.

For G ≪ k, q ≈ −G²/(2k), hence

arg F ≈ −πλ(D + Re L)/P².

Within the linear expansion, halving the pitch quadruples this phase.

7. Summary

- Assumption: R₁ = R₀.
- Entry point: the ratio ρ weights the path that diffracts before reflection.
- First correction: D → D + L, with L = (1/2i) d ln R/dkz.
- Model Mo/Si mirror: L = kz0/(Kγ₀), and its real part exceeds the geometric distance of the shallow grating.